# Density of a two-valley silicon subband from Shubnikov-de Haas oscillations: a numerical check

```python
"""Density of a silicon subband from its Shubnikov-de Haas frequency.

Result under test: n = g_s * g_v * e * F / h
  n   electrons per area in one subband
  F   oscillation frequency in 1/B (tesla), field normal to the layer
  g_s, g_v   numbers of unresolved spins and valleys
The tests count states on a lattice in a magnetic field, count k points,
and fill broadened Landau levels at fixed density to read off F.
"""
from itertools import combinations
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize
from scipy.special import expit

e, h, hbar, m_e = const.e, const.h, const.hbar, const.m_e
k_meV = 1000 * const.k / e                       # meV per kelvin
bohr_meV = 1000 * e * hbar / (2 * m_e) / e      # Bohr magneton, meV/T

# Inputs: masses in electron masses, energies in meV
frequency = 50.0
spins, valleys = 2, 2
mass_t, mass_l = 0.19, 0.92
temperature = 4.2
mobility_q = 0.10                                # m2/Vs
valley_split = 1.0
large_split = 15.0
g_factor = 2.0
B_low, B_high = 6.0, 18.0
four_valley_fill = 10.0


def cyclotron(B, mass):
    """Landau level spacing in meV."""
    return 1000 * hbar * B / (mass * m_e)


density = spins * valleys * e * frequency / h
fermi_energy = cyclotron(frequency, mass_t)
k_fermi = np.sqrt(2 * e * frequency / hbar)

# Landau degeneracy: square lattice on a torus, one flux quantum per column
L = 24
H = np.zeros((L * L, L * L), complex)
for x in range(L):
    for y in range(L):
        here = x * L + y
        right = ((x + 1) % L) * L + y
        up = x * L + (y + 1) % L
        H[right, here] -= 1
        H[here, right] -= 1
        phase = np.exp(2j * np.pi * x / L)
        H[up, here] -= phase
        H[here, up] -= phase.conjugate()
levels = np.linalg.eigvalsh(H)
clusters = np.split(levels, np.where(np.diff(levels) > 0.2)[0] + 1)
flux_quanta = L * L / L
cluster_sizes = [len(c) for c in clusters[:3]]
assert all(size == flux_quanta for size in cluster_sizes)
lattice_gap = clusters[1].mean() - clusters[0].mean()
continuum_gap = 4 * np.pi / L
# The finite lattice spacing lowers the gap by several percent.
assert abs(lattice_gap / continuum_gap - 1) < 0.10


def count_density(mass_x, mass_y, energy, degeneracy):
    """Density (m^-2) from an explicit sum over k points in a large box."""
    side = 2.0e-6
    k = 2 * np.pi / side * np.arange(-400, 401)
    kx, ky = np.meshgrid(k, k)
    kinetic = hbar**2 / (2 * m_e) * (kx**2 / mass_x + ky**2 / mass_y)
    return degeneracy * np.sum(kinetic <= energy * e / 1000) / side**2


counted = count_density(mass_t, mass_t, fermi_energy, spins * valleys)
assert abs(counted / density - 1) < 0.005
mass_ellipse = np.sqrt(mass_l * mass_t)
freq_four = four_valley_fill / cyclotron(1.0, mass_ellipse)
density_four = 2 * 4 * e * freq_four / h
counted_four = count_density(mass_l, mass_t, four_valley_fill, 8)
assert abs(counted_four / density_four - 1) < 0.005

# Fixed-density simulation with Gaussian levels whose width grows as sqrt(B)
inverse_B = np.linspace(1 / B_high, 1 / B_low, 121)
energy_grid = np.linspace(-30, 70, 2001)
step = energy_grid[1] - energy_grid[0]


def simulate(sheet_density, mass, valley_offsets):
    """Relative oscillation of the thermally averaged density of states."""
    kT = k_meV * temperature
    signal = []
    for B in 1 / inverse_B:
        spacing = cyclotron(B, mass)
        width = spacing / np.sqrt(2 * np.pi * mobility_q * B)
        zeeman = g_factor * bohr_meV * B
        ladder = (np.arange(24) + 0.5) * spacing
        centres = np.concatenate([ladder + s * zeeman / 2 + v
                                  for s in (-1, 1) for v in valley_offsets])
        z = (energy_grid[:, None] - centres) / width
        dos = np.exp(-z**2 / 2).sum(axis=1) / (width * np.sqrt(2 * np.pi))

        def excess(mu):
            filled = np.sum(dos * expit((mu - energy_grid) / kT)) * step
            return filled * e * B / h / sheet_density - 1

        mu = brentq(excess, -20, 60)
        f = expit((mu - energy_grid) / kT)
        average = np.sum(dos * f * (1 - f)) * step / kT
        signal.append(average * spacing / (2 * len(valley_offsets)) - 1)
    return np.array(signal)


def fit_frequencies(signal, number):
    """Least-squares frequencies after removal of the disorder damping."""
    y = signal * np.exp(np.pi * inverse_B / mobility_q)

    def misfit(trial):
        columns = [np.ones_like(inverse_B)]
        for F in trial:
            angle = 2 * np.pi * F * inverse_B
            columns += [np.cos(angle), np.sin(angle)]
        A = np.array(columns).T
        coefficients = np.linalg.lstsq(A, y, rcond=None)[0]
        return np.sum((y - A @ coefficients)**2)

    start = min(combinations(range(20, 90, 3), number), key=misfit)
    best = minimize(misfit, start, method="Nelder-Mead",
                    options={"xatol": 1e-4, "fatol": 1e-10})
    return np.sort(best.x)


half = valley_split / 2
signal_main = simulate(density, mass_t, [-half, half])
fit_main = fit_frequencies(signal_main, 1)[0]
fit_single = fit_frequencies(simulate(density / 2, mass_t, [0.0]), 1)[0]
fit_heavy = fit_frequencies(simulate(density, 0.30, [0.0, 0.0]), 1)[0]
# One percent allows for the short record and the moving Fermi level.
for fitted in (fit_main, fit_single, fit_heavy):
    assert abs(fitted / frequency - 1) < 0.01

half = large_split / 2
fit_pair = fit_frequencies(simulate(density, mass_t, [-half, half]), 2)
shift = half / cyclotron(1.0, mass_t)
pair_formula = np.array([frequency - shift, frequency + shift])
density_pair = spins * e * fit_pair.sum() / h
# Thermal damping, left in the fitted signal, shifts the pair slightly.
assert np.max(np.abs(fit_pair - pair_formula)) < 2.0
assert abs(density_pair / density - 1) < 0.02


def damping(B):
    """Disorder, temperature, spin and valley factors, first harmonic."""
    spacing = cyclotron(B, mass_t)
    X = 2 * np.pi**2 * k_meV * temperature / spacing
    return (np.exp(-np.pi / (mobility_q * B)), X / np.sinh(X),
            np.cos(np.pi * g_factor * mass_t / 2),
            np.cos(np.pi * valley_split / spacing))


fields = 1 / inverse_B
weak = fields < 8
predicted = np.array([-2 * np.cos(2 * np.pi * frequency / B)
                      * np.prod(damping(B)) for B in fields[weak]])
deviation = (np.max(np.abs(signal_main[weak] - predicted))
             / np.max(np.abs(predicted)))
# Feedback of the oscillating Fermi level is second order in the signal.
assert deviation < 0.05

# Worked example and sizes of neglected effects
resolution = 1 / (1 / B_low - 1 / B_high)
small_separation = valley_split / cyclotron(1.0, mass_t)
node_field = 2 * valley_split / cyclotron(1.0, mass_t)
tilt = 10.0
tilt_error = 100 * (1 / np.cos(np.radians(tilt)) - 1)
B_check = 10.0
factors = damping(B_check)
width_check = (cyclotron(B_check, mass_t)
               / np.sqrt(2 * np.pi * mobility_q * B_check))

print(f"SdH frequency: {frequency:.1f} T")
print(f"spins, valleys: {spins}, {valleys}")
print(f"e/h: {e / h * 1e-4:.4e} cm^-2 per T")
print(f"density per spin-valley branch: {density / 4e4:.4e} cm^-2")
print(f"subband density: {density * 1e-4:.4e} cm^-2")
print(f"subband density: {density:.4e} m^-2")
print(f"density if one valley only: {density / 2e4:.4e} cm^-2")
print(f"density change per 1 T error: {density / frequency / 1e4:.3e} cm^-2")
print(f"period in 1/B: {1 / frequency:.4f} 1/T")
print(f"Fermi wave number: {k_fermi * 1e-9:.4f} 1/nm")
print(f"transverse, longitudinal mass: {mass_t}, {mass_l} m_e")
print(f"Fermi energy: {fermi_energy:.2f} meV")
print(f"field for filling check: {B_check:.1f} T")
print(f"filled fourfold levels there: {frequency / B_check:.2f}")
print(f"Landau spacing there: {cyclotron(B_check, mass_t):.3f} meV")
print(f"Zeeman splitting there: {g_factor * bohr_meV * B_check:.3f} meV")
print(f"Gaussian level width there: {width_check:.3f} meV")
print(f"temperature: {temperature:.1f} K")
print(f"thermal energy: {k_meV * temperature:.3f} meV")
print(f"quantum mobility: {mobility_q * 1e4:.0f} cm2/Vs")
print(f"disorder factor at 10 T: {factors[0]:.4f}")
print(f"thermal factor at 10 T: {factors[1]:.4f}")
print(f"spin factor: {factors[2]:.4f}")
print(f"valley factor at 10 T: {factors[3]:.4f}")
print(f"field window: {B_low:.1f} to {B_high:.1f} T")
print(f"frequency resolution 1/window: {resolution:.2f} T")
print(f"small valley splitting: {valley_split:.1f} meV")
print(f"its frequency separation: {small_separation:.2f} T")
print(f"its highest beat node: {node_field:.2f} T")
print(f"large valley splitting: {large_split:.1f} meV")
print(f"its formula pair: {pair_formula[0]:.2f}, {pair_formula[1]:.2f} T")
print(f"its simulated pair: {fit_pair[0]:.2f}, {fit_pair[1]:.2f} T")
print(f"density from simulated pair: {density_pair * 1e-4:.3e} cm^-2")
print(f"tilt angle: {tilt:.1f} degrees")
print(f"density overestimate from tilt: {tilt_error:.2f} percent")
print(f"four-valley filling energy: {four_valley_fill:.1f} meV")
print(f"four-valley cyclotron mass: {mass_ellipse:.4f} m_e")
print(f"four-valley frequency: {freq_four:.2f} T")
print(f"four-valley density: {density_four * 1e-4:.3e} cm^-2")
print(f"sum of both subbands: {(density + density_four) * 1e-4:.3e} cm^-2")
print(f"lattice flux quanta: {flux_quanta:.0f}")
print(f"states in lowest three levels: {cluster_sizes}")
print(f"lattice/continuum gap: {lattice_gap / continuum_gap:.4f}")
print(f"k-point count, two valleys: {counted * 1e-4:.4e} cm^-2")
print(f"k-point count, four valleys: {counted_four * 1e-4:.4e} cm^-2")
print(f"simulated F, two valleys: {fit_main:.2f} T")
print(f"simulated F, one valley, half density: {fit_single:.2f} T")
print(f"simulated F, mass 0.30 m_e: {fit_heavy:.2f} T")
print(f"signal formula deviation, 6-8 T: {100 * deviation:.2f} percent")
print("no test failed")
```

Printed output:

```
SdH frequency: 50.0 T
spins, valleys: 2, 2
e/h: 2.4180e+10 cm^-2 per T
density per spin-valley branch: 1.2090e+12 cm^-2
subband density: 4.8360e+12 cm^-2
subband density: 4.8360e+16 m^-2
density if one valley only: 2.4180e+12 cm^-2
density change per 1 T error: 9.672e+10 cm^-2
period in 1/B: 0.0200 1/T
Fermi wave number: 0.3898 1/nm
transverse, longitudinal mass: 0.19, 0.92 m_e
Fermi energy: 30.47 meV
field for filling check: 10.0 T
filled fourfold levels there: 5.00
Landau spacing there: 6.093 meV
Zeeman splitting there: 1.158 meV
Gaussian level width there: 2.431 meV
temperature: 4.2 K
thermal energy: 0.362 meV
quantum mobility: 1000 cm2/Vs
disorder factor at 10 T: 0.0432
thermal factor at 10 T: 0.8029
spin factor: 0.8271
valley factor at 10 T: 0.8700
field window: 6.0 to 18.0 T
frequency resolution 1/window: 9.00 T
small valley splitting: 1.0 meV
its frequency separation: 1.64 T
its highest beat node: 3.28 T
large valley splitting: 15.0 meV
its formula pair: 37.69, 62.31 T
its simulated pair: 37.90, 62.11 T
density from simulated pair: 4.837e+12 cm^-2
tilt angle: 10.0 degrees
density overestimate from tilt: 1.54 percent
four-valley filling energy: 10.0 meV
four-valley cyclotron mass: 0.4181 m_e
four-valley frequency: 36.11 T
four-valley density: 6.986e+12 cm^-2
sum of both subbands: 1.182e+13 cm^-2
lattice flux quanta: 24
states in lowest three levels: [24, 24, 24]
lattice/continuum gap: 0.9359
k-point count, two valleys: 4.8389e+12 cm^-2
k-point count, four valleys: 6.9886e+12 cm^-2
simulated F, two valleys: 49.98 T
simulated F, one valley, half density: 49.99 T
simulated F, mass 0.30 m_e: 49.97 T
signal formula deviation, 6-8 T: 1.91 percent
no test failed
```
